\subsection*{Question: What is the leading gradient correction to the exchange energy of a large atom?}

I am trying to work out the exchange energy of a neutral atom of large nuclear charge $Z$. On the Thomas--Fermi density the local density approximation (LDA) scales as $Z^{5/3}$ and the squared reduced gradient scales as $Z^{-2/3}$, so I expected the correction from a generalized gradient approximation (GGA) to be of order $Z$. But the integral for its coefficient diverges at the nucleus. What is the correct leading correction, and what fixes its coefficient?

Also, suppose as a hypothesis that the Fock exchange energy lies below the LDA value by $Z\ln Z/(4\pi^2)$ hartree at leading order. Can a GGA reproduce this while keeping the gradient coefficient $\mu=10/81$ of the slowly varying electron gas? Numbers for barium would help.

\subsection*{Answer}

Your divergence is logarithmic. It is cut off at $r\sim1/Z$, and it turns the expected term of order $Z$ into one of order $Z\ln Z$. On the Thomas--Fermi density, a GGA of the class defined below gives, in hartree,
\begin{equation}
E_x^{\rm GGA}=-0.2208\,Z^{5/3}-\frac{3\mu}{4\pi^2}\,Z\ln Z+O(Z).
\end{equation}
Your hypothesis therefore requires $\mu=1/3$, and no functional of this class can meet it with $\mu=10/81$. Here is the derivation, including the term of order $Z$.

\subsection*{1. Premises}

I use Hartree atomic units, with lengths in bohr and energies in hartree (Ha). The atom is neutral, nonrelativistic, spherical and spin-unpolarized, and its nucleus is a point charge. For an electron density $n$, the local Fermi wavenumber and the reduced gradient are
\begin{equation}
k=(3\pi^2n)^{1/3},\qquad s=\frac{|\nabla n|}{2kn}.
\label{eq:defs}
\end{equation}

\textbf{The density.} All functionals are evaluated on the Thomas--Fermi density of the neutral atom. Its chemical potential is zero, so $k^2/2=V(r)$, where $V$ is the electrostatic potential of nucleus and electrons and vanishes at infinity.

\textbf{The functional.} The LDA uses Dirac's exchange energy per volume of the uniform gas,
\begin{equation}
e_x=-\frac34\left(\frac3\pi\right)^{1/3}n^{4/3}=-\frac{k^4}{4\pi^3},
\label{eq:dirac}
\end{equation}
and the GGA multiplies it by an enhancement factor $1+g(s^2)$:
\begin{equation}
E_x^{\rm LDA}=\int e_x\,d^3r,\qquad
\Delta E\equiv E_x^{\rm GGA}-E_x^{\rm LDA}=\int e_x\,g(s^2)\,d^3r.
\label{eq:gga}
\end{equation}

\textbf{The enhancement factor.} For $y=s^2\ge0$ the function $g(y)$ is bounded, and there is a constant $\Lambda$ such that
\begin{equation}
|g'(y)|\le\Lambda,\qquad g(y)=\mu y+O(y^2)\quad(y\to0).
\label{eq:class}
\end{equation}
The second condition defines the gradient coefficient $\mu$. One member of this class is the Perdew--Burke--Ernzerhof form
\begin{equation}
g(y)=\frac{\mu y}{1+\mu y/\kappa},\qquad \mu>0,\quad\kappa>0,
\label{eq:pbe}
\end{equation}
which is bounded by $\kappa$ and has a slope of at most $\mu$.

\subsection*{2. The Thomas--Fermi density}

Write the potential as a screened Coulomb potential, $V=Z\phi(x)/r$, with $r=bx$ and a length $b$ still to be chosen. Then
\begin{equation}
k^2=\frac{2Z\phi}{r},\qquad n=\frac{1}{3\pi^2}\left(\frac{2Z\phi}{r}\right)^{3/2}.
\label{eq:tfdens}
\end{equation}
For $r>0$, Poisson's equation reads $r^{-1}\,d^2(rV)/dr^2=4\pi n$. Its left side is $Z\phi''/(b^3x)$, where primes on $\phi$ denote derivatives with respect to $x$. Inserting the density on the right gives
\begin{equation}
\phi''=\frac{2^{7/2}}{3\pi}\,Z^{1/2}b^{3/2}\,\frac{\phi^{3/2}}{\sqrt x}.
\end{equation}
The prefactor becomes unity for
\begin{equation}
b=\beta Z^{-1/3},\qquad \beta=\frac12\left(\frac{3\pi}{4}\right)^{2/3}=0.8853,
\label{eq:b}
\end{equation}
and $Z$ drops out of the problem:
\begin{equation}
\phi''=\frac{\phi^{3/2}}{\sqrt x},\qquad \phi(0)=1,\qquad\phi(\infty)=0.
\label{eq:tf}
\end{equation}
I use the standard properties of the solution of this Thomas--Fermi equation. It is positive and decreasing, it has a finite slope at the origin, and at large $x$ it follows Sommerfeld's asymptote, $\phi\sim144/x^3$ and $\phi'\sim-432/x^4$. These properties give the electron number of a neutral atom:
\begin{equation}
\int n\,d^3r=Z\int_0^\infty x\phi''\,dx=Z\,\bigl[x\phi'-\phi\bigr]_0^\infty=Z.
\end{equation}

\subsection*{3. The LDA term}

Insert \eqref{eq:tfdens} into \eqref{eq:dirac}. The factor $1/r^2$ in $k^4$ cancels the $r^2$ of the volume element, so the exchange energy per unit radius is
\begin{equation}
4\pi r^2e_x=-\frac{r^2}{\pi^2}\left(\frac{2Z\phi}{r}\right)^2=-\frac{4Z^2}{\pi^2}\,\phi^2.
\label{eq:radial}
\end{equation}
Integrating with $dr=b\,dx$ and using \eqref{eq:b},
\begin{equation}
E_x^{\rm LDA}=-DZ^{5/3},\qquad D=\frac{4\beta}{\pi^2}\,I,\qquad I=\int_0^\infty\phi^2\,dx.
\label{eq:lda}
\end{equation}
The integral converges because $\phi\le1$ and $\phi^2$ falls as $x^{-6}$. It is evaluated in Section 8.

\subsection*{4. The reduced gradient and the origin of the logarithm}

Since $n\propto(\phi/r)^{3/2}$, its logarithmic derivative is
\begin{equation}
\frac1n\frac{dn}{dr}=-\frac{3h}{2r},\qquad h(x)\equiv1-\frac{x\phi'}{\phi}.
\end{equation}
The definition \eqref{eq:defs} then gives $s=3h/(4kr)$. Squaring, and using $k^2r^2=2Zbx\phi$,
\begin{equation}
s^2=\epsilon\,w(x),\qquad w=\frac{h^2}{x\phi},\qquad
\epsilon=\frac{9}{32Zb}=\frac{9}{32\beta}\,Z^{-2/3}.
\label{eq:s2}
\end{equation}
At fixed $x$ this is the scaling you found. It is not uniform in $x$, however. Near the origin $\phi=1+O(x)$ and $h=1+O(x)$, so $w\sim1/x$. At large $x$ we have $h\to4$, so $w\sim x^2/9$. For any $Z$, the reduced gradient is therefore large both near the nucleus and far out in the tail.

Combining \eqref{eq:gga}, \eqref{eq:radial} and \eqref{eq:s2}, and noting that $4Z^2b\,\epsilon/\pi^2=9Z/(8\pi^2)$, we obtain
\begin{equation}
\Delta E=-\frac{9Z}{8\pi^2}\,J(\epsilon),\qquad
J(\epsilon)=\frac1\epsilon\int_0^\infty\phi^2\,g(\epsilon w)\,dx.
\label{eq:J}
\end{equation}
Replacing $g(y)$ by $\mu y$ everywhere would turn $J$ into $\mu\int_0^\infty\phi h^2\,dx/x$. This converges at infinity, where the integrand falls as $x^{-4}$, but it diverges logarithmically at the origin. That is your divergence: it comes from using the small-gradient form of $g$ where $s$ is large.

To see what replaces it, consider the window
\begin{equation}
1/Z\ll r\ll b.
\end{equation}
The second inequality means $x\ll1$, so the nucleus is unscreened, with $\phi\to1$ and $h\to1$. In this limit
\begin{equation}
k^2=\frac{2Z}{r},\qquad s^2=\frac{9}{32Zr}.
\label{eq:coulomb}
\end{equation}
The first inequality then makes $s$ small, so that $g\to\mu s^2$. Integrating between the two ends of the window gives
\begin{equation}
-\frac{4Z^2}{\pi^2}\,\mu\int_{1/Z}^{b}\frac{9\,dr}{32Zr}
=-\frac{9\mu Z}{8\pi^2}\,\ln(Zb).
\label{eq:window}
\end{equation}
Each unit interval of $\ln r$ contributes the same energy, $-9\mu Z/(8\pi^2)$. The number of such intervals is $\ln(Zb)=\frac23\ln Z+\ln\beta$, so the leading term is $-3\mu Z\ln Z/(4\pi^2)$. Moving either limit by a fixed factor changes \eqref{eq:window} by a term of order $Z$.

\subsection*{5. Proof, with the term of order $Z$}

It remains to show that the regions outside the window add no further logarithm. To do so, compare $J$ with the integral for an unscreened nucleus, cut off at $x=1$:
\begin{equation}
J_0(\epsilon)=\frac1\epsilon\int_0^1g(\epsilon/x)\,dx=\int_\epsilon^\infty\frac{g(y)}{y^2}\,dy.
\label{eq:J0}
\end{equation}
The second form follows from the substitution $y=\epsilon/x$. It converges at infinity because $g$ is bounded, so the functional supplies its own cutoff near the nucleus.

For $\epsilon<1$, split the integral at $y=1$, and add and subtract $\mu/y$ in the lower part. By \eqref{eq:class}, $(g-\mu y)/y^2$ is bounded near zero, so extending its integral down to zero costs $O(\epsilon)$. Hence
\begin{equation}
J_0=\mu\ln\frac1\epsilon+c_g+O(\epsilon),\qquad
c_g=\int_0^1\frac{g-\mu y}{y^2}\,dy+\int_1^\infty\frac{g}{y^2}\,dy.
\label{eq:cg}
\end{equation}

The difference between the two integrals is
\begin{equation}
J-J_0=\int_0^1\frac{\phi^2g(\epsilon w)-g(\epsilon/x)}{\epsilon}\,dx
+\int_1^\infty\frac{\phi^2g(\epsilon w)}{\epsilon}\,dx.
\label{eq:diff}
\end{equation}
Both integrands have integrable bounds that do not depend on $\epsilon$. The bound on the slope of $g$, together with $g(0)=0$, gives $|g(y_1)-g(y_2)|\le\Lambda|y_1-y_2|$ and $|g(y)|\le\Lambda y$. Write the first numerator as $\phi^2[g(\epsilon w)-g(\epsilon/x)]-(1-\phi^2)\,g(\epsilon/x)$. The magnitude of the first integrand is then at most
\begin{equation}
\Lambda\,\phi^2\left|w-\frac1x\right|+\Lambda\,\frac{1-\phi^2}{x}
=\Lambda\,\frac{\phi\,|h^2-\phi|+1-\phi^2}{x}.
\end{equation}
This is bounded on $0<x\le1$, because $h-1$ and $1-\phi$ are both $O(x)$. The magnitude of the second integrand is at most $\Lambda\phi^2w=\Lambda\phi h^2/x$, which falls as $x^{-4}$. This second bound covers the tail, however large $s$ becomes there.

The dominated convergence theorem now allows us to take $\epsilon\to0$ inside both integrals. At fixed $x$ we have $g(\epsilon w)/\epsilon\to\mu w$ and $g(\epsilon/x)/\epsilon\to\mu/x$, so $J-J_0\to\mu K$, with
\begin{equation}
K=\int_0^1\frac{\phi h^2-1}{x}\,dx+\int_1^\infty\frac{\phi h^2}{x}\,dx.
\label{eq:K}
\end{equation}
The number $K$ depends neither on $Z$ nor on $g$.

Thus $J=\mu\ln(1/\epsilon)+\mu K+c_g+o(1)$, and \eqref{eq:s2} gives $\ln(1/\epsilon)=\frac23\ln Z+\ln(32\beta/9)$. Substituting into \eqref{eq:J} and adding \eqref{eq:lda} yields the result for $Z\to\infty$ under the premises of Section 1:
\begin{equation}
\boxed{E_x^{\rm GGA}=-DZ^{5/3}-BZ\ln Z-CZ+o(Z),\qquad B=\frac{3\mu}{4\pi^2},}
\label{eq:result}
\end{equation}
where
\begin{equation}
C=\frac{9}{8\pi^2}\left[\mu\ln\frac{32\beta}{9}+\mu K+c_g\right].
\label{eq:C}
\end{equation}
The coefficient $B$ depends on $g$ through its initial slope $\mu$ alone. The rest of the shape of $g$ first enters at order $Z$, through $c_g$.

For the form \eqref{eq:pbe}, the first integrand in \eqref{eq:J0}, including the factor $1/\epsilon$, is $\mu/(x+\mu\epsilon/\kappa)$. Therefore
\begin{equation}
J_0=\mu\ln\left(1+\frac{\kappa}{\mu\epsilon}\right),\qquad c_g=\mu\ln\frac\kappa\mu.
\label{eq:cgpbe}
\end{equation}

\subsection*{6. How the coefficients depend on the density}

\textbf{A change in the core leaves $D$ and $B$ unchanged.} Replace the density inside $r<\rho_0/Z$, with $\rho_0$ fixed, by $Z^3f(Zr)$, joined continuously to the density outside. Let the integral of $f^{4/3}$ over this region, in the scaled coordinate $Zr$, stay bounded as $Z$ grows. In the LDA energy of the region, $n^{4/3}$ supplies a factor $Z^4$ and the volume element a factor $Z^{-3}$, so that energy is $O(Z)$. By \eqref{eq:radial}, the Thomas--Fermi density that was removed contributed at most $4\rho_0Z/\pi^2$ in magnitude.

Because $g$ is bounded, the gradient corrections from the region are also $O(Z)$ for both densities. The replacement can thus change the term of order $Z$, but neither of the terms before it. The value \eqref{eq:C} of $C$ belongs to the Thomas--Fermi density.

\textbf{$B$ refers to a difference taken on one density.} Multiply the density in the range $\rho_0/Z<r<b$ by $1+\eta/(Zr)$, with a constant $|\eta|<\rho_0$. To first order in $\eta$, the energy density $e_x$ changes by the fraction $4\eta/(3Zr)$. By \eqref{eq:radial}, the LDA energy of this range changes by
\begin{equation}
-\frac{16\eta Z}{3\pi^2}\int_{\rho_0/Z}^{b}\phi^2\,\frac{dr}{r}
=-\frac{32\eta}{9\pi^2}\,Z\ln Z+O(Z).
\end{equation}
In $\Delta E$, the same relative change of order $1/(Zr)$ multiplies an integrand of order $Z/r$. The integral of $1/r^2$ from $\rho_0/Z$ outward is $O(Z)$, so no logarithm arises there. Such a change of density gives the LDA energy a $Z\ln Z$ term of its own, while $B$ remains the coefficient in $E_x^{\rm GGA}-E_x^{\rm LDA}$, with both evaluated on the same density.

\subsection*{7. Which value of $\mu$?}

Take as given that a GGA reproduces the second-order gradient expansion of the slowly varying gas when $\mu=10/81$. Equation \eqref{eq:result} then gives
\begin{equation}
B=\frac{5}{54\pi^2}\ \text{Ha}=9.38\ \text{mHa}.
\end{equation}

I take your hypothesis as an input, without deriving it, and read it as a statement about a difference on one density:
\begin{equation}
E_x^{\rm Fock}-E_x^{\rm LDA}=-B_*Z\ln Z+O(Z),\qquad
B_*=\frac{1}{4\pi^2}\ \text{Ha}=25.3\ \text{mHa}.
\end{equation}
Setting $B=B_*$ gives $3\mu=1$, that is,
\begin{equation}
\mu=\frac13.
\end{equation}
This is $27/10$ times the slowly varying value. With $\mu=10/81$ a GGA recovers the fraction $10/27$ of the hypothesized logarithmic term, and its energy lies above the Fock energy by $17Z\ln Z/(108\pi^2)$ at leading order.

No reshaping of $g$ at finite $s$ can remove this difference, since it would change $c_g$ and leave $B$ as it is. The logarithm is built up where $s\ll1$, and there the functional responds through the same number $\mu$ that governs the slowly varying gas. Under the hypothesis, the two requirements are therefore incompatible for every GGA of the class \eqref{eq:class}.

\subsection*{8. The two integrals $I$ and $K$}

First put $K$ in a form without a split range. Expanding $h^2$ gives $\phi h^2/x=\phi/x-2\phi'+x\phi'^2/\phi$. The middle term integrates to $2$. Integrating the first term by parts produces a boundary logarithm at the origin, which cancels the one from the subtracted $1/x$ in \eqref{eq:K}. This leaves
\begin{equation}
K=2+\int_0^\infty\left(\frac{x\phi'^2}{\phi}-\phi'\ln x\right)dx.
\label{eq:K2}
\end{equation}

To obtain $\phi$, use Majorana's variables $t$ and $u(t)$, defined by
\begin{equation}
t=\left(\frac{x^3\phi}{144}\right)^{1/6},\qquad p\equiv h-1=3t^2u.
\end{equation}
The variable $t$ runs from $0$ at the nucleus to $1$ at infinity, where $p=3$ and hence $u=1$. Since $p=-d\ln\phi/d\ln x$, we have $d\ln t/d\ln x=(1-t^2u)/2$, and \eqref{eq:tf} becomes $p+p^2-dp/d\ln x=12t^3$. Substituting $p=3t^2u$ reduces this to a first-order equation:
\begin{equation}
(1-t^2u)\,\frac{du}{dt}=8\,(tu^2-1).
\end{equation}
Insert the series $u=1+u_1(1-t)+u_2(1-t)^2+\dots$. The first order gives $u_1^2-18u_1+8=0$. For $t$ to increase towards $1$ as $x$ grows we need $1-t^2u>0$, hence $u_1<2$, which selects $u_1=9-\sqrt{73}$. Each higher order is a linear equation for the next coefficient. The solution follows in parametric form:
\begin{equation}
\phi=\exp\left[-6\int_0^t\frac{v\,u(v)}{1-v^2u(v)}\,dv\right],\qquad
x=144^{1/3}\,t^2\,\phi^{-1/3}.
\end{equation}
Summing the series through twelfth order as a Pad\'e approximant, and integrating \eqref{eq:lda} and \eqref{eq:K2} numerically, gives
\begin{equation}
I=0.6154,\qquad D=0.2208\ \text{Ha},\qquad K=2.22.
\end{equation}

\subsection*{9. Barium}

Model barium as a Thomas--Fermi atom with $Z=56$, and use the form \eqref{eq:pbe} with an assumed bound $\kappa=0.8$. The energies below are those of this model.

The window extends from $1/Z=0.0179$ bohr to $b=0.231$ bohr, so it spans $\ln(Zb)=2.56$ units of $\ln r$. The expansion parameter is $\epsilon=0.0217$. The leading term \eqref{eq:lda} is
\begin{equation}
E_x^{\rm LDA}=-181.0\ \text{Ha}.
\end{equation}
The table gives the corrections for both values of $\mu$. The coefficient $C$ comes from \eqref{eq:C} and \eqref{eq:cgpbe}. The row marked ``full integral'' is \eqref{eq:J} evaluated numerically, without expanding in $\epsilon$, and the remainder is that value minus the sum of the two asymptotic terms.

\begin{center}
\begin{tabular}{lrr}
\hline
 & $\mu=10/81$ & $\mu=1/3$ \\
\hline
$B$ (mHa) & $9.38$ & $25.3$ \\
$C$ (mHa) & $73.7$ & $161$ \\
$-BZ\ln Z$ (Ha) & $-2.11$ & $-5.71$ \\
$-CZ$ (Ha) & $-4.13$ & $-9.03$ \\
Sum of the two terms (Ha) & $-6.24$ & $-14.74$ \\
$\Delta E$, full integral (Ha) & $-6.11$ & $-13.96$ \\
Remainder (Ha) & $0.13$ & $0.79$ \\
$E_x^{\rm GGA}=E_x^{\rm LDA}+\Delta E$ (Ha) & $-187.1$ & $-195.0$ \\
\hline
\end{tabular}
\end{center}

The two asymptotic terms together reproduce the full integral to $2.2$\% for $\mu=10/81$ and to $5.6$\% for $\mu=1/3$. The logarithmic term exceeds the linear one when $\ln Z>C/B$, and this ratio is $7.86$ and $6.37$ in the two cases. Barium has $\ln Z=4.03$, below both values, so in this model the term $-CZ$ is the larger part of the gradient correction at $Z=56$.